# Dead-Layer Capacitance and Polarization Recovery in a Harmonic Gradient Model: a numerical check

```python
"""
Dead layer of a film with soft polarization P pinned to zero at both electrodes.
Result under test (capacitance C per area, film thickness L):
  1/C = L/(eps0 er) + 2 lam chi tanh(L/(2 lam)) / (eps0 eb er)
  lam = xi sqrt(eb/er),  xi^2 = g eps0 chi,  er = eb + chi
eb: background relative permittivity; chi: bulk soft susceptibility;
g: gradient coefficient; lam, xi: recovery lengths at uniform displacement
and at uniform field.
Internal units: length nm, potential V, and P and D divided by eps0 in V/nm.
Then C/eps0 is in 1/nm, and the gradient coefficient is g2 = g*eps0 in nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import bmat, diags, identity
from scipy.sparse.linalg import spsolve


def close(value, target, tolerance):
    return abs(value / target - 1) < tolerance


def trapezoid(values, step):
    return step * (values.sum() - 0.5 * (values[0] + values[-1]))


def lengths(chi, eb, g2):
    xi = np.sqrt(g2 * chi)
    return xi, xi * np.sqrt(eb / (eb + chi))


def inverse_capacitance(L, chi, eb, g2):
    """eps0/C in nm, from the derived formula."""
    lam = lengths(chi, eb, g2)[1]
    er = eb + chi
    return L / er + 2 * lam * chi * np.tanh(L / (2 * lam)) / (eb * er)


def stationary_film(L, chi, eb, g2, V, cells=4000):
    """Solve for potential and polarization together at fixed voltage."""
    h = L / cells
    m = cells - 1
    K = diags([-np.ones(m - 1), 2 * np.ones(m), -np.ones(m - 1)], [-1, 0, 1])
    S = diags([-0.5 * np.ones(m - 1), 0.5 * np.ones(m - 1)], [-1, 1])
    A = h / chi * identity(m) + g2 / h * K
    rhs = np.zeros(2 * m)
    rhs[0] = V / 2
    rhs[m] = eb * V / h
    sol = spsolve(bmat([[A, S], [S, eb / h * K]], format="csc"), rhs)
    p = np.concatenate(([0.0], sol[:m], [0.0]))
    phi = np.concatenate(([V], sol[m:], [0.0]))
    E = -np.diff(phi) / h
    p_mean = (p[1:] + p[:-1]) / 2
    D = eb * E + p_mean
    G = h * np.sum((p[1:]**2 + p[:-1]**2) / (4 * chi)
                   + g2 / 2 * (np.diff(p) / h)**2
                   - p_mean * E - eb * E**2 / 2)
    p_uniform = np.concatenate(
        ([0.0], spsolve(A.tocsc(), np.full(m, h * V / L)), [0.0]))
    C_uniform = (eb * V / L + trapezoid(p_uniform, h) / L) / V
    return dict(x=np.linspace(0, L, cells + 1), p=p, phi=phi, E=E, D=D,
                G=G, pu=p_uniform, Cu=C_uniform)


def fixed_D_film(D, L, cells, chi, eb, g2, quartic=0.0):
    """Newton solution at fixed D; returns polarization and voltage."""
    h = L / cells
    p = np.zeros(cells + 1)
    for _ in range(40):
        q = p[1:-1]
        residual = (q * (1 / chi + 1 / eb) + quartic * q**3 - D / eb
                    - g2 * (p[2:] - 2 * q + p[:-2]) / h**2)
        band = np.full((3, cells - 1), -g2 / h**2)
        band[1] = 1 / chi + 1 / eb + 3 * quartic * q**2 + 2 * g2 / h**2
        change = solve_banded((1, 1), band, -residual)
        p[1:-1] += change
        if np.max(abs(change)) < 1e-9 * abs(D):
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    return p, trapezoid((D - p) / eb, h)


def decay_length(x, p, guess):
    """Length from two points of the computed recovery curve."""
    i, j = np.searchsorted(x, [0.5 * guess, 2.5 * guess])
    deficit = p[len(p) // 2] - p
    return (x[j] - x[i]) / np.log(deficit[i] / deficit[j])


# Rough typical inputs in the regime of a strontium titanate DRAM film
a0, planes = 0.39, 26
L = a0 * planes
er, eb, V = 300.0, 5.5, 0.5
chi = er - eb
g = 1.0e-10                       # V m^3/C
g2 = g * sc.epsilon_0 * 1e18      # nm^2
beta = 7.0e9                      # V m^5/C^3
quartic = beta * sc.epsilon_0**3 * 1e18
tf_length, electrode_eps = 0.05, 5.0
T_room, T_hot, T_curie = 300.0, 358.15, 35.0
barrier, mass_ratio = 1.0, 1.0    # eV, free-electron masses
to_uF = sc.epsilon_0 * 1e9 * 100  # C/eps0 in 1/nm -> uF/cm2
to_uC = to_uF                     # D/eps0 in V/nm -> uC/cm2

# Capacitance, energy, profile and field bound, thick and thin films
cases = [(L, chi, eb, g2), (0.15, chi, eb, g2), (0.01, chi, eb, g2),
         (3.0, 8.0, 4.0, 0.05), (5.0, 60.0, 10.0, 0.01)]
for Lc, xc, bc, gc in cases:
    f = stationary_film(Lc, xc, bc, gc, V)
    xi_c, lam_c = lengths(xc, bc, gc)
    D_c = f["D"].mean()
    assert np.ptp(f["D"]) / D_c < 1e-6
    assert close(V / D_c, inverse_capacitance(Lc, xc, bc, gc), 1e-3)
    assert close(-2 * f["G"] / V**2, D_c / V, 1e-5)
    shape = 1 - np.cosh((f["x"] - Lc / 2) / lam_c) / np.cosh(Lc / 2 / lam_c)
    profile = D_c * xc / (xc + bc) * shape
    assert np.max(abs(f["p"] - profile)) < 1e-3 * profile.max()
    Cu_formula = (bc + xc * (1 - 2 * xi_c / Lc
                             * np.tanh(Lc / (2 * xi_c)))) / Lc
    assert close(f["Cu"], Cu_formula, 1e-4)
    assert D_c / V <= f["Cu"] * (1 + 1e-9)
thin = stationary_film(0.01, chi, eb, g2, V)
assert close(thin["D"].mean() / V, eb / 0.01, 0.01)

# Recovery lengths and the reversed effect on capacitance
film = stationary_film(L, chi, eb, g2, V)
xi, lam = lengths(chi, eb, g2)
lam_num = decay_length(film["x"], film["p"], lam)
xi_num = decay_length(film["x"], film["pu"], xi)
assert close(lam_num, lam, 2e-3) and close(xi_num, xi, 2e-3)
D = film["D"].mean()
C = D / V
penalty = er / (L * C) - 1
penalty_uniform = 1 - film["Cu"] * L / er
assert close(penalty / penalty_uniform, xi_num / lam_num, 3e-3)

# Intercept of inverse capacitance against thickness
half = stationary_film(L / 2, chi, eb, g2, V)
intercept = 2 * V / half["D"].mean() - V / D
C_interface = eb * er / (lam * chi)
assert close(intercept, 2 / C_interface, 2e-3)
assert close(V / D, (L - 2 * lam) / er + 2 * lam / eb, 1e-3)

# Discrete lattice planes, with P = 0 on the planes at the electrodes.
# The correction depends on this choice: with P at cell centres and zero at
# the outer cell edges, the capacitance lies above the continuum value here.
for g_test in (g2, 30 * g2):
    lam_t = lengths(chi, eb, g_test)[1]
    t = np.sqrt(lam_t**2 + a0**2 / 4)
    V_planes = fixed_D_film(1.0, L, planes, chi, eb, g_test)[1]
    assert close(V_planes, (L - 2 * t) / er + 2 * t / eb, 1e-6)
t_lattice = np.sqrt(lam**2 + a0**2 / 4)
inv_lattice = fixed_D_film(1.0, L, planes, chi, eb, g2)[1]
inv_electrodes = 2 * tf_length / electrode_eps

# Quartic stiffness: first-order voltage shift, then full solution
weak = 1e-3 * quartic
p_lin, V_lin = fixed_D_film(D, L, 4000, chi, eb, g2)
V_weak = fixed_D_film(D, L, 4000, chi, eb, g2, weak)[1]
shift = weak * trapezoid(p_lin**4, L / 4000) / D
assert close(V_weak - V_lin, shift, 5e-3)
D_quartic = brentq(lambda d: fixed_D_film(d, L, 4000, chi, eb, g2,
                                          quartic)[1] - V, 0.2 * D, 1.1 * D)
assert D_quartic < D

# Temperature of use and leakage
chi_hot = chi * (T_room - T_curie) / (T_hot - T_curie)
hot = stationary_film(L, chi_hot, eb, g2, V)
lam_hot = decay_length(hot["x"], hot["p"], lam)
assert close(lam_hot, lam, 0.01)
E_hot = hot["E"][len(hot["E"]) // 2]
drop_hot = (V - E_hot * L) / 2
image = np.sqrt(sc.e * E_hot * 1e9 / (4 * np.pi * eb * sc.epsilon_0))
richardson = 4 * np.pi * sc.m_e * sc.k**2 * sc.e / sc.h**3
kT = sc.k * T_hot / sc.e
J_bare = richardson * T_hot**2 * np.exp(-barrier / kT) * 1e-4
J_low = J_bare * np.exp((drop_hot + image) / kT)
kappa = np.sqrt(2 * mass_ratio * sc.m_e * sc.e
                * (barrier - hot["phi"])) / sc.hbar * 1e-9
wkb = 2 * trapezoid(kappa, L / 4000)

E_mid = film["E"][len(film["E"]) // 2]
drop = (V - E_mid * L) / 2
assert close(drop, D * lam * chi / (eb * er), 3e-3)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("cell height", a0, "nm")
show("number of cells", planes, "")
show("film thickness L", L, "nm")
show("bulk relative permittivity er", er, "")
show("background permittivity eb", eb, "")
show("soft susceptibility chi", chi, "")
show("gradient coefficient g", g, "V m^3/C")
show("voltage", V, "V")
print("CONTINUUM MODEL")
show("uniform-field length xi", xi, "nm")
show("uniform-displacement length lambda", lam, "nm")
show("lambda read from computed profile", lam_num, "nm")
show("xi read from computed profile", xi_num, "nm")
show("shortening xi/lambda", xi / lam, "")
show("bulk capacitance er*eps0/L", er / L * to_uF, "uF/cm2")
show("capacitance C", C * to_uF, "uF/cm2")
show("capacitance C from formula",
     to_uF / inverse_capacitance(L, chi, eb, g2), "uF/cm2")
show("uniform-field capacitance", film["Cu"] * to_uF, "uF/cm2")
show("replacement layer eb*eps0/lambda", eb / lam * to_uF, "uF/cm2")
show("interface C_i from intercept", 2 / intercept * to_uF, "uF/cm2")
show("effective permittivity C*L/eps0", C * L, "")
show("equivalent oxide thickness (3.9)", 3.9 / C, "nm")
show("fractional penalty, excess of 1/C", penalty, "")
show("fractional penalty, loss of C at uniform field", penalty_uniform, "")
show("stored charge density D", D * to_uC, "uC/cm2")
show("mean field V/L", V / L * 10, "MV/cm")
show("midplane field", E_mid * 10, "MV/cm")
show("field at electrode D/(eps0*eb)", D / eb * 10, "MV/cm")
show("excess voltage drop per electrode", drop, "V")
print("NEGLECTED EFFECTS")
show("lambda / cell height", lam / a0, "")
show("replacement thickness, planes pinned at electrodes", t_lattice, "nm")
show("capacitance, planes pinned at electrodes", to_uF / inv_lattice, "uF/cm2")
show("electrode screening length", tf_length, "nm")
show("electrode background permittivity", electrode_eps, "")
show("C with electrode screening", to_uF / (V / D + inv_electrodes), "uF/cm2")
show("C with pinned planes and electrode screening",
     to_uF / (inv_lattice + inv_electrodes), "uF/cm2")
show("quartic coefficient beta", beta, "V m^5/C^3")
show("charge loss from quartic term", 100 * (1 - D_quartic / D), "%")
show("room temperature; Curie temperature", T_room, f"K; {T_curie:.4g} K")
show("hot temperature", T_hot, "K")
show("hot bulk permittivity", eb + chi_hot, "")
show("hot lambda", lam_hot, "nm")
show("hot capacitance", hot["D"].mean() / V * to_uF, "uF/cm2")
show("electron barrier", barrier, "eV")
show("tunnelling mass", mass_ratio, "electron masses")
show("hot dead-layer barrier lowering", drop_hot, "eV")
show("hot image-force lowering", image, "eV")
show("hot thermionic current, bare barrier", J_bare, "A/cm2", ".2e")
show("hot thermionic current, lowered", J_low, "A/cm2", ".2e")
show("WKB tunnelling exponent", wkb, "")
print("checks complete")
```

Printed output:

```
INPUTS (rough typical values)
cell height: 0.39 nm
number of cells: 26
film thickness L: 10.14 nm
bulk relative permittivity er: 300
background permittivity eb: 5.5
soft susceptibility chi: 294.5
gradient coefficient g: 1e-10 V m^3/C
voltage: 0.5 V
CONTINUUM MODEL
uniform-field length xi: 0.5106 nm
uniform-displacement length lambda: 0.06914 nm
lambda read from computed profile: 0.06913 nm
xi read from computed profile: 0.5104 nm
shortening xi/lambda: 7.385
bulk capacitance er*eps0/L: 26.2 uF/cm2
capacitance C: 15.14 uF/cm2
capacitance C from formula: 15.14 uF/cm2
uniform-field capacitance: 23.61 uF/cm2
replacement layer eb*eps0/lambda: 70.43 uF/cm2
interface C_i from intercept: 71.75 uF/cm2
effective permittivity C*L/eps0: 173.4
equivalent oxide thickness (3.9): 0.2281 nm
fractional penalty, excess of 1/C: 0.7302
fractional penalty, loss of C at uniform field: 0.09887
stored charge density D: 7.57 uC/cm2
mean field V/L: 0.4931 MV/cm
midplane field: 0.285 MV/cm
field at electrode D/(eps0*eb): 15.54 MV/cm
excess voltage drop per electrode: 0.1055 V
NEGLECTED EFFECTS
lambda / cell height: 0.1773
replacement thickness, planes pinned at electrodes: 0.2069 nm
capacitance, planes pinned at electrodes: 8.225 uF/cm2
electrode screening length: 0.05 nm
electrode background permittivity: 5
C with electrode screening: 11.28 uF/cm2
C with pinned planes and electrode screening: 6.936 uF/cm2
quartic coefficient beta: 7e+09 V m^5/C^3
charge loss from quartic term: 4.78 %
room temperature; Curie temperature: 300 K; 35 K
hot temperature: 358.1 K
hot bulk permittivity: 247
hot lambda: 0.069 nm
hot capacitance: 13.5 uF/cm2
electron barrier: 1 eV
tunnelling mass: 1 electron masses
hot dead-layer barrier lowering: 0.09352 eV
hot image-force lowering: 0.08989 eV
hot thermionic current, bare barrier: 1.31e-07 A/cm2
hot thermionic current, lowered: 4.98e-05 A/cm2
WKB tunnelling exponent: 89.8
checks complete
```
